# Vacancy charge from a one-fifth pressure exponent in a monoxide

## Problem

A metal-deficient monoxide MO is held at fixed temperature in equilibrium with oxygen gas at pressure $P$. Its holes are balanced by metal vacancies carrying one or two negative charges relative to the perfect lattice, written $V'$ and $V''$. Near a chosen pressure the hole concentration $p$ follows $p\propto P^{1/5}$, so that the local exponent is

$$
n\equiv\frac{d\ln p}{d\ln P}=\frac15 .
$$

Assume a pure oxide with dilute defects that do not interact.

(a) What fractions of the hole charge are compensated by $V'$ and by $V''$? What is the ratio of their numbers?

(b) Can the exponent keep this value over a range of pressure?

(c) Take $T=1273$ K, $P=1$ Torr and $p=2\times10^{-5}$ holes per cation site, in a rock-salt lattice with cell edge 0.418 nm. Find the defect concentrations, and place the Fermi level relative to the level at which the vacancy changes from charge $-1$ to $-2$.

In mass-action equations, $p$ and the bracketed concentrations are numbers per cation site. One hole state per cation is assumed.

## Hints

1. Write one reaction that takes up half an oxygen molecule and makes $V'$, and another that makes $V''$. Count the holes each one releases.
2. Define the fractions by charge, not by number: a doubly charged vacancy balances two holes.
3. The cubic equation for $p$ need not be solved. Differentiate the neutrality condition with respect to $\ln P$.
4. For (b), ask how the ratio of the two fractions depends on $p$.
5. For (c), compare $p$ with the equilibrium constant for $V'\rightleftharpoons V''+h$.

## Full solution

### Mass action and neutrality

Incorporating an oxygen atom adds an occupied oxygen site $O_O$ and, since no metal atom is supplied, an empty cation site:

$$
\tfrac12 O_2\rightleftharpoons O_O+V'+h,\qquad
\tfrac12 O_2\rightleftharpoons O_O+V''+2h .
$$

Nearly all oxygen sites are occupied, so the activity of $O_O$ is set to one. For an ideal gas and dilute defects,

$$
[V']\,p=K_1P^{1/2},\qquad [V'']\,p^2=K_2P^{1/2}.
$$

The constants $K_1$ and $K_2$ depend on temperature, which is fixed here. Neglecting electrons, charge neutrality requires

$$
p=[V']+2[V''].
$$

Neutral vacancies may also be present, with concentration proportional to $P^{1/2}$. They contribute to the metal deficiency but carry no charge, so in the dilute limit they leave this balance unchanged.

Two limits set the range of the exponent. If $V'$ alone balances the holes, $p^2=K_1P^{1/2}$ and $n=1/4$. If $V''$ alone does so, $p^3=2K_2P^{1/2}$ and $n=1/6$. The value $1/5$ lies between them.

### (a) The fractions

Let

$$
f_1=\frac{[V']}{p},\qquad f_2=\frac{2[V'']}{p},\qquad f_1+f_2=1 .
$$

Taking logarithms of the mass-action equations and differentiating gives

$$
\frac{d\ln[V']}{d\ln P}=\frac12-n,\qquad
\frac{d\ln[V'']}{d\ln P}=\frac12-2n .
$$

Now differentiate neutrality with respect to $\ln P$, using $dy/d\ln P=y\,d\ln y/d\ln P$ for each concentration $y$:

$$
pn=[V']\left(\tfrac12-n\right)+2[V'']\left(\tfrac12-2n\right).
$$

Division by $p$ gives

$$
n=f_1\left(\tfrac12-n\right)+f_2\left(\tfrac12-2n\right)
=\tfrac12(f_1+f_2)-n(f_1+2f_2).
$$

Since $f_1+f_2=1$, the last bracket is $1+f_2$. Hence

$$
n(2+f_2)=\tfrac12,\qquad
n=\frac1{4+2f_2},\qquad
f_2=\frac1{2n}-2 .
$$

Setting $f_2=0$ and $f_2=1$ recovers $1/4$ and $1/6$. For $n=1/5$,

$$
f_2=\frac52-2=\frac12,\qquad f_1=\frac12 .
$$

Each kind of vacancy compensates half of the hole charge. The numbers are not equal: $[V']=p/2$ and $[V'']=p/4$, so there are two singly charged vacancies for each doubly charged one.

It is the reciprocal exponent, $1/n=4+2f_2$, that is linear in the charge fraction. Interpolating $n$ itself between $1/4$ and $1/6$ would give $f_2=0.6$, but that fraction produces $n=1/5.2=0.192$.

The inference is sensitive to the slope. An exponent of 0.19 gives $f_2=0.63$, while 0.21 gives $f_2=0.38$. An error of 0.01 in the exponent therefore moves the fraction by about 0.12 to 0.13.

The charged-vacancy concentration has a different exponent from the holes. At $n=1/5$, $[V']$ has exponent $3/10$ and $[V'']$ has exponent $1/10$. Weighting these by their number shares, $2/3$ and $1/3$, gives

$$
\frac{d\ln([V']+[V''])}{d\ln P}
=\frac23\cdot\frac3{10}+\frac13\cdot\frac1{10}=\frac7{30}.
$$

A measurement of total metal deficiency should thus not be expected to repeat the hole exponent, even in this ideal model. Neutral vacancies, with exponent $1/2$, would raise the exponent of the total further.

### (b) The drift of the exponent

Divide the two mass-action equations to obtain

$$
\frac{f_2}{f_1}=\frac{2[V'']}{[V']}=\frac{2K_2}{K_1p}.
$$

More oxygen produces more holes, and more holes drive $V''+h$ back towards $V'$. To find the rate, differentiate the logarithm of this ratio. Its right side gives $-n$. On the left, $f_1=1-f_2$, so

$$
\frac{d}{d\ln P}\ln\frac{f_2}{1-f_2}
=\frac1{f_1f_2}\frac{df_2}{d\ln P}=-n,
\qquad
\frac{df_2}{d\ln P}=-nf_1f_2 .
$$

From $n=1/[2(2+f_2)]$,

$$
\frac{dn}{df_2}=-\frac1{2(2+f_2)^2}=-2n^2 .
$$

The product of these derivatives is

$$
\frac{dn}{d\ln P}=2n^3f_1f_2 .
$$

This is positive whenever both charge states are present, so the exponent cannot stay at $1/5$ over an interval of pressure. At $n=1/5$ the drift is $2(1/125)(1/4)=0.004$ per unit of $\ln P$, or 0.0092 per decade. As long as electrons remain negligible and the defects dilute, the power law is a tangent to a slow crossover from $1/6$ at low pressure to $1/4$ at high pressure.

### (c) Concentrations and Fermi level

A rock-salt cell contains four cations. With the edge in centimetres, the cation-site density is

$$
\frac4{(0.418\times10^{-7})^3}=5.48\times10^{22}\ \mathrm{cm^{-3}} .
$$

Multiplication by $2\times10^{-5}$ gives $1.10\times10^{18}$ holes per cm³. Half of this number is $V'$, or $5.5\times10^{17}$ cm$^{-3}$, and one quarter is $V''$, or $2.7\times10^{17}$ cm$^{-3}$.

At 1 Torr, with $P$ measured in Torr,

$$
K_1=(1\times10^{-5})(2\times10^{-5})=2\times10^{-10}\ \mathrm{Torr^{-1/2}},
$$

$$
K_2=(5\times10^{-6})(2\times10^{-5})^2=2\times10^{-15}\ \mathrm{Torr^{-1/2}} .
$$

The constant for $V'\rightleftharpoons V''+h$ is

$$
K_a=\frac{[V'']p}{[V']}=\frac{K_2}{K_1}=1\times10^{-5}=\frac p2 .
$$

For dilute holes, $p=\exp(-E_F/kT)$, where $E_F$ is measured upwards from the hole level. With $kT=0.1097$ eV,

$$
E_F=-kT\ln(2\times10^{-5})=1.187\ \mathrm{eV}.
$$

The two charge states are equally numerous when $p=K_a$. This defines the $(-/2-)$ transition level, at $-kT\ln K_a=1.263$ eV. It is a free-energy level, since $K_a$ includes the entropy and degeneracy of the defects. Because $p=2K_a$, the Fermi level lies

$$
kT\ln2=0.076\ \mathrm{eV}
$$

below it. That position agrees with the 2:1 excess of $V'$. The separation does not depend on the assumed number of hole states per cation, because changing that number shifts both energies equally.

Holding $K_1$ and $K_2$ fixed and solving neutrality numerically at other pressures gives:

| $P$ (Torr) | $p$ (cm$^{-3}$) | $n$ | $f_1$ | $f_2$ |
|---:|---:|---:|---:|---:|
| 0.01 | $4.53\times10^{17}$ | 0.185 | 0.29 | 0.71 |
| 0.1 | $6.98\times10^{17}$ | 0.192 | 0.39 | 0.61 |
| 1 | $1.10\times10^{18}$ | 0.200 | 0.50 | 0.50 |
| 10 | $1.76\times10^{18}$ | 0.210 | 0.62 | 0.38 |
| 100 | $2.88\times10^{18}$ | 0.220 | 0.72 | 0.28 |

A least-squares line through $\ln p$ against $\ln P$, using 41 logarithmically spaced pressures over these four decades, has slope 0.2005. The largest departure of $p$ from that line is 2.8% of the fitted value. A nearly straight plot can therefore conceal a change of $f_2$ from 0.71 to 0.28.

## Variation 1: a fixed dopant

**Question.** Singly charged donors have fixed concentration $D$ per cation site. What does $n=1/5$ now imply?

**Solution.** The donors add positive charge:

$$
p+D=[V']+2[V''].
$$

Put $d=D/p$, $u_1=[V']/p$ and $u_2=2[V'']/p$, so $u_1+u_2=1+d$. The donor concentration does not change with pressure. Differentiating and dividing by $p$ therefore gives

$$
n=u_1\left(\tfrac12-n\right)+u_2\left(\tfrac12-2n\right),
$$

$$
n(1+u_1+2u_2)=\tfrac12(1+d).
$$

Substitute $u_1=1+d-u_2$. The bracket becomes $2+d+u_2$, and at $n=1/5$

$$
2(2+d+u_2)=5(1+d),
$$

$$
u_2=\frac{1+3d}{2},\qquad u_1=\frac{1-d}{2}.
$$

At $d=0$ the pure result returns. At $d=1$, $u_1=0$: doubly charged vacancies alone give the same exponent when donors equal holes in number. Negative $d$ describes fixed singly charged acceptors. At $d=-1/3$, $u_2=0$: singly charged vacancies alone give $1/5$ when acceptors balance one third of the holes. The exponent by itself cannot distinguish these cases.

For the worked example, one donor per million cation sites gives $d=10^{-6}/(2\times10^{-5})=0.05$. Then $u_1=0.475$ and $u_2=0.575$, so $V''$ carries $0.575/1.05=55\%$ of the vacancy charge. Ten donors per million give $d=0.5$, $u_1=0.25$ and $u_2=1.25$, raising that share to $1.25/1.5=83\%$.

## Variation 2: Coulomb interactions

**Question.** Keep the oxide pure, but include the leading screening correction with relative permittivity 12. How far does the answer to (a) move?

**Solution.** Let $\epsilon$ be the absolute permittivity and $\lambda$ the Debye length. A defect of charge $ze$ has the screened potential $ze\,e^{-r/\lambda}/(4\pi\epsilon r)$. Subtracting its bare potential and letting $r\to0$ leaves $-ze/(4\pi\epsilon\lambda)$, the potential due to the surrounding cloud. Charging the defect from zero at fixed $\lambda$ introduces a factor of one half, so its activity coefficient obeys

$$
\ln\gamma_z=-\frac{z^2e^2}{8\pi\epsilon kT\lambda},\qquad
\lambda^2=\frac{\epsilon kT}{e^2\sum_i z_i^2c_i},
$$

where $c_i$ are concentrations per volume. For $f_1=f_2=1/2$, the sum is $p(1+\tfrac12+4\cdot\tfrac14)=2.5p$, with $p$ now per volume. This gives $\lambda=5.15$ nm. The length $e^2/(4\pi\epsilon kT)$ is 1.09 nm, so for unit charge $\ln\gamma=-1.09/(2\times5.15)=-0.106$.

Because $\ln\gamma_z$ scales as $z^2$, a doubly charged vacancy contributes $\gamma^4$. With its two holes, the total factor is $\gamma^6$:

$$
\gamma^2[V']p=K_1P^{1/2},\qquad
\gamma^6[V'']p^2=K_2P^{1/2}.
$$

Let $g=d\ln\gamma/d\ln P$. Repeating the differentiation in (a) gives

$$
n=f_1\left(\tfrac12-n-2g\right)+f_2\left(\tfrac12-2n-6g\right),
$$

$$
n(2+f_2)=\tfrac12-(2+4f_2)g .
$$

Since $\ln\gamma$ is negative and proportional to the square root of the charge sum, $g$ is negative when that sum grows. For an estimate, let the sum grow as $P^{0.2}$. Then $g\approx\tfrac12(0.2)(-0.106)=-0.0106$, and at $f_2=1/2$

$$
n\approx\frac{0.5+4(0.0106)}{2.5}=0.217 .
$$

A numerical solution that updates the screening with pressure also gives 0.217. Charged defects stabilize one another more strongly as their density rises, which steepens the pressure dependence.

To reproduce the posed exponent $1/5$, the fractions must change. Holding $p$ at its value at 1 Torr and adjusting $K_1$ and $K_2$ numerically gives $f_1=0.23$ and $f_2=0.77$. This is a leading-order estimate for point charges, and for $V''$ the correction is not small: $\ln\gamma_2=4(-0.106)=-0.42$. Giving the defects a distance of closest approach $a$ multiplies each $\ln\gamma_z$ by $1/(1+a/\lambda)$. With this linear screening law, the inferred $f_2$ falls to 0.73 for $a=0.3$ nm and to 0.66 for $a=1.1$ nm. The linear law is poor for $V''$ at the shorter distance: keeping the full Boltzmann factors in the screening cloud gives between 0.81 and 0.85 there, depending on how the activity coefficients are extracted from the nonlinear cloud. The value at 1.1 nm stays near 0.66, or falls to about 0.63 if the volume the defects exclude from one another is also counted. All these estimates lie above one half, but the size of the shift is uncertain. Short-range forces and clustering are also omitted.

## Relation to a real oxide

The example is set in the regime of nickel oxide, a metal-deficient hole conductor, near 1000 °C. Its hole fraction, cell edge and permittivity are rough values, and the exponent is posed rather than taken from a measurement. Electrons are negligible here: with a rough gap of 4 eV and one electron state per cation, their ratio to holes is $e^{-4/0.1097}/p^2\approx4\times10^{-7}$, and a gap of 3 eV would raise it to about $3\times10^{-3}$ at 1 Torr, or $2\times10^{-2}$ at 0.01 Torr. Dopants and interactions matter much more. One donor per million cations moves the $V''$ share from 50% to 55%, whereas the screening estimate moves it to 77% for point charges, or to roughly 63–85% with the distances of closest approach tried above. The equal division is therefore the ideal, dilute answer, not an established property of nickel oxide. If conductivity is used to obtain the exponent, the hole mobility must also be independent of oxygen pressure.

Numbers in the example were calculated in double precision.
